# Phonon Vertices of a Hydrogenic Donor and Their Short-Wavelength Form Factor: verification in Python

```python
"""
Result under test: for a hydrogenic donor with envelope exp(-r/a)/sqrt(pi a^3)
the phonon vertex inside the 1s manifold carries
    f(q) = 1/(1 + q^2 a^2/4)^2,
and elastic second-order scattering through the valley-orbit split manifold
has the rate factor f^4 relative to a point donor.
Symbols: q phonon wavenumber (1/nm), a effective Bohr radius (nm),
Ry effective Rydberg (meV), split = valley-orbit splitting A1 to E (meV),
xi_d, xi_u = dilatation and uniaxial deformation potentials (eV).
Material parameters are rough values for a shallow donor in silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import j0, spherical_jn


def form_factor(q, a):
    return 1.0 / (1.0 + (q * a) ** 2 / 4.0) ** 2


# ---------- parameters and derived scales ----------
mass, eps = 0.30, 12.0
mass_t, mass_l = 0.19, 0.92
speed = 9.0e3                       # m/s
split = 12.0                        # meV
xi_d, xi_u = 1.0, 9.0               # eV
lattice, valley_position = 0.543, 0.85
binding_real = 45.0                 # meV, rough
donors = 1.0e16                     # cm^-3
meV = 1e-3 * sc.e
kB = sc.k / meV                     # meV/K
kinetic = sc.hbar**2 / (2 * sc.m_e) / meV * 1e18      # meV nm^2
coulomb = sc.e**2 / (4 * np.pi * sc.epsilon_0) / meV * 1e9  # meV nm
a = 2 * kinetic * eps / (mass * coulomb)
Ry = kinetic / (mass * a**2)
hv = sc.hbar * speed / meV * 1e9    # meV nm

# ---------- Fourier transform of the density by quadrature ----------
node_r, weight_r = np.polynomial.legendre.leggauss(240)
node_m, weight_m = np.polynomial.legendre.leggauss(100)
mu, w_mu = 0.5 * (node_m + 1), 0.5 * weight_m


def density_transform(q_t, q_l, a_t, a_l):
    """Ellipsoidal 1s density; a_t = a_l is the spherical case."""
    top = 20 * max(a_t, a_l)
    r = 0.5 * top * (node_r + 1)[:, None]
    wr = 0.5 * top * weight_r[:, None]
    sine = np.sqrt(1 - mu**2)
    decay = np.sqrt(sine**2 / a_t**2 + mu**2 / a_l**2)
    density = np.exp(-2 * r * decay) / (np.pi * a_t**2 * a_l)
    wave = j0(q_t * r * sine) * np.cos(q_l * r * mu)
    return 4 * np.pi * np.sum(wr * w_mu * r**2 * density * wave)


worst_ft = 0.0
for q in (0.0, 0.1, 0.5, 1.0, 2.0):
    for angle in (0.0, 0.7):
        value = density_transform(q * np.sin(angle), q * np.cos(angle), a, a)
        worst_ft = max(worst_ft, abs(value - form_factor(q, a)))
assert worst_ft < 1e-8
q_small, q_large = 0.01 / a, 60 / a
assert abs((1 - form_factor(q_small, a)) / (q_small * a)**2 - 0.5) < 1e-3
assert abs(form_factor(q_large, a) * (q_large * a)**4 / 16 - 1) < 5e-3

# ---------- positions of the maxima, in the variable q*a ----------
peak_vertex = minimize_scalar(lambda s: -np.sqrt(s) * form_factor(s, 1),
                              bounds=(0.01, 5), method="bounded",
                              options={"xatol": 1e-9}).x
peak_rate = minimize_scalar(lambda s: -s**4 * form_factor(s, 1)**4,
                            bounds=(0.01, 5), method="bounded",
                            options={"xatol": 1e-9}).x
assert abs(peak_vertex - 2 / np.sqrt(7)) < 1e-5
assert abs(peak_rate - 2 / np.sqrt(3)) < 1e-5


# ---------- six valleys coupled to two quantized phonon modes ----------
def one_phonon_splitting(h_el, v1, v2, omega, g, levels=5):
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    number, unit = lower.T @ lower, np.eye(levels)
    x = lower + lower.T
    el_unit = np.eye(len(h_el))
    h = np.kron(h_el, np.kron(unit, unit))
    h = h + omega * np.kron(el_unit, np.kron(number, unit)
                            + np.kron(unit, number))
    h = h + g * np.kron(v1, np.kron(x, unit))
    h = h + g * np.kron(v2, np.kron(unit, x))
    energy = np.linalg.eigvalsh(h)
    return energy[2] - energy[1]


# valley order: +x, -x, +y, -y, +z, -z; energies in units of the splitting
proj_A = np.ones((6, 6)) / 6
proj_T = np.kron(np.eye(3), np.array([[0.5, -0.5], [-0.5, 0.5]]))
proj_E = np.eye(6) - proj_A - proj_T
h_valley = 1.0 * proj_E + 0.9 * proj_T
pot_x = np.diag([1., 1, 0, 0, 0, 0]) + xi_d / xi_u * np.eye(6)
pot_y = np.diag([0., 0, 1, 1, 0, 0]) + xi_d / xi_u * np.eye(6)
covariance = (np.mean(np.diag(pot_x) * np.diag(pot_y))
              - np.mean(np.diag(pot_x)) * np.mean(np.diag(pot_y)))
g0, omega = 0.003, 0.3
worst_amp = 0.0
for q in (0.1, 0.5):
    vertex = density_transform(0.0, q, a, a)
    found = one_phonon_splitting(h_valley, pot_x, pot_y, omega, g0 * vertex)
    predicted = (2 * g0**2 * form_factor(q, a)**2 * abs(covariance)
                 * 2 / (1 - omega**2))
    worst_amp = max(worst_amp, abs(found / predicted - 1))
assert worst_amp < 2e-3             # remainder is fourth order in coupling
single = one_phonon_splitting(np.zeros((1, 1)), np.eye(1), np.eye(1),
                              omega, g0)
assert single < 1e-10               # an isolated level does not scatter

# ---------- all hydrogenic orbitals, lengths in a, energies in Ry ----------
step, points, l_max = 0.04, 1000, 13
radius = step * np.arange(1, points + 1)
spectra = []
for l in range(l_max + 1):
    diagonal = 2 / step**2 + l * (l + 1) / radius**2 - 2 / radius
    spectra.append(eigh_tridiagonal(diagonal,
                                    -np.ones(points - 1) / step**2))
ground_energy, ground = spectra[0][0][0], spectra[0][1][:, 0]


def orbital_sums(s):
    """s = q*a. Returns 1s weight, total weight, energy-weighted sum and the
    static sums over excited orbitals for forward and backward scattering."""
    total = energy_sum = forward = backward = 0.0
    for l, (energy, vector) in enumerate(spectra):
        overlap = vector.T @ (spherical_jn(l, s * radius) * ground)
        weight = (2 * l + 1) * overlap**2
        gap = energy - ground_energy
        total += weight.sum()
        energy_sum += weight @ gap
        first = 1 if l == 0 else 0
        if l == 0:
            elastic = weight[0]
        part = np.sum(weight[first:] / gap[first:])
        forward += part
        backward += (-1)**l * part
    return elastic, total, energy_sum, forward, backward


for s in (0.3, 1.0, 2.0):
    elastic, total, energy_sum, _, _ = orbital_sums(s)
    assert abs(elastic - form_factor(s, 1)**2) < 2e-3   # grid error
    assert abs(total - 1) < 1e-3
    assert abs(energy_sum / s**2 - 1) < 1e-2
polar = orbital_sums(0.02)[3] / 0.02**2
assert abs(polar - 9 / 8) < 0.01    # static polarizability 4.5 a^3


# ---------- anisotropic mass: variational ellipsoidal envelope ----------
def envelope_energy(lengths, m_t, m_l):
    a_t, a_l = np.exp(lengths)
    kin = kinetic * (2 / (3 * m_t * a_t**2) + 1 / (3 * m_l * a_l**2))
    inverse_r = np.sum(w_mu / np.sqrt(a_t**2 * (1 - mu**2) + a_l**2 * mu**2))
    return kin - coulomb / eps * inverse_r


options = {"xatol": 1e-8, "fatol": 1e-9, "maxiter": 2000}
check = minimize(envelope_energy, np.log([3.0, 1.5]), args=(mass, mass),
                 method="Nelder-Mead", options=options)
assert abs(check.fun + Ry) < 1e-4
assert np.allclose(np.exp(check.x), a, rtol=1e-3)
aniso = minimize(envelope_energy, np.log([2.5, 1.5]), args=(mass_t, mass_l),
                 method="Nelder-Mead", options=options)
a_t, a_l = np.exp(aniso.x)
for q_t, q_l in ((0.5, 0.0), (0.0, 0.5), (0.6, 0.8)):
    ellipsoid = 1 / (1 + ((q_t * a_t)**2 + (q_l * a_l)**2) / 4)**2
    assert abs(density_transform(q_t, q_l, a_t, a_l) - ellipsoid) < 1e-7


# ---------- thermal ionization, non-degenerate, ground degeneracy 2 ----------
def ionized_fraction(T):
    m_dos = 6**(2 / 3) * (mass_l * mass_t**2)**(1 / 3) * sc.m_e
    n_c = 2 * (2 * np.pi * m_dos * sc.k * T / sc.h**2)**1.5 * 1e-6
    k_eq = n_c / 2 * np.exp(-Ry / (kB * T))
    return 2 / (1 + np.sqrt(1 + 4 * donors / k_eq))


# ---------- worked example ----------
x_peak = minimize_scalar(lambda x: -x**4 * np.exp(x) / np.expm1(x)**2,
                         bounds=(1, 8), method="bounded",
                         options={"xatol": 1e-9}).x
q_half = 2 / a * np.sqrt(2**(1 / 8) - 1)
assert abs(density_transform(0, q_half, a, a)**4 - 0.5) < 1e-7
valley_pot = np.array([xi_d + xi_u] * 2 + [xi_d] * 4)
pot_ratio = np.mean(valley_pot**2) / np.var(valley_pot)

print(f"inputs: mass {mass:.2f} m_e, permittivity {eps:.1f}")
print(f"inputs: sound speed {speed/1e3:.1f} km/s, splitting {split:.1f} meV")
print(f"inputs: Xi_d {xi_d:.1f} eV, Xi_u {xi_u:.1f} eV")
print(f"effective Bohr radius a = {a:.3f} nm")
print(f"effective Rydberg = {Ry:.2f} meV")
print(f"hbar*v = {hv:.3f} meV nm")
print(f"largest error of f by quadrature = {worst_ft:.1e}")
print(f"largest relative error of amplitude = {worst_amp:.1e}")
print(f"isolated-level splitting = {single:.1e} (units of D)")
print(f"vertex peak q*a = {peak_vertex:.4f}, q = {peak_vertex/a:.3f} 1/nm")
print(f"rate peak q*a = {peak_rate:.4f}, q = {peak_rate/a:.3f} 1/nm")
print(f"rate peak phonon energy = {hv*peak_rate/a:.2f} meV")
print(f"heat-spectrum peak E/kT = {x_peak:.3f}")
print(f"f^4 = 1/2 at q = {q_half:.3f} 1/nm, E = {hv*q_half:.2f} meV")
print(f"f^4 = 1/2 at T = {hv*q_half/(x_peak*kB):.2f} K")
temperatures = (2.0, 5.0, 10.0, 20.0)
for T in temperatures:
    E = x_peak * kB * T
    q = E / hv
    f = form_factor(q, a)
    print(f"T {T:.0f} K: E {E:.3f} meV, q {q:.4f} 1/nm, "
          f"wavelength {2*np.pi/q:.2f} nm")
    print(f"  qa {q*a:.3f}, f {f:.4f}, f^2 {f**2:.4f}, f^4 {f**4:.3e}")
print("static [100] amplitude / point-donor manifold amplitude:")
for T in temperatures:
    q = x_peak * kB * T / hv
    _, _, _, forward, backward = orbital_sums(q * a)
    scale = pot_ratio * split / Ry
    f2 = form_factor(q, a)**2
    print(f"  T {T:.0f} K: manifold {f2:.4f}, excited orbitals "
          f"fwd {scale*forward:+.4f}, back {scale*backward:+.4f}")
    print(f"    total rate factor: fwd {(f2+scale*forward)**2:.4f}, "
          f"back {(f2+scale*backward)**2:.4f}")
for T in temperatures:
    E = x_peak * kB * T
    print(f"resonance rate factor at {T:.0f} K = "
          f"{(split**2/(split**2-E**2))**2:.3f}")
q10 = x_peak * kB * 10 / hv
print(f"anisotropic masses: {mass_t:.2f} and {mass_l:.2f} m_e")
print(f"ellipsoid: a_t {a_t:.3f} nm, a_l {a_l:.3f} nm, "
      f"binding {-aniso.fun:.2f} meV")
print(f"f at 10 K: q across axis {form_factor(q10, a_t):.4f}, "
      f"along axis {form_factor(q10, a_l):.4f}")
a_core = np.sqrt(kinetic / (mass * binding_real))
print(f"orbit for rough {binding_real:.0f} meV binding = {a_core:.3f} nm")
print(f"  its f at 10 K = {form_factor(q10, a_core):.4f}")
gap_k = 2 * (1 - valley_position) * 2 * np.pi / lattice
print(f"smallest intervalley wavenumber = {gap_k:.3f} 1/nm")
print(f"  largest intervalley envelope factor at 10 K, spherical orbit a = "
      f"{form_factor(gap_k - q10, a):.4f}")
print(f"donor density = {donors:.1e} cm^-3, "
      f"spacing {donors**(-1/3)*1e7:.1f} nm")
for T in (20.0, 300.0):
    print(f"ionized fraction at {T:.0f} K = {ionized_fraction(T):.3e}")
print("all assertions hold")
```

Output:

```
inputs: mass 0.30 m_e, permittivity 12.0
inputs: sound speed 9.0 km/s, splitting 12.0 meV
inputs: Xi_d 1.0 eV, Xi_u 9.0 eV
effective Bohr radius a = 2.117 nm
effective Rydberg = 28.35 meV
hbar*v = 5.924 meV nm
largest error of f by quadrature = 4.2e-15
largest relative error of amplitude = 5.4e-05
isolated-level splitting = 8.9e-16 (units of D)
vertex peak q*a = 0.7559, q = 0.357 1/nm
rate peak q*a = 1.1547, q = 0.546 1/nm
rate peak phonon energy = 3.23 meV
heat-spectrum peak E/kT = 3.830
f^4 = 1/2 at q = 0.284 1/nm, E = 1.68 meV
f^4 = 1/2 at T = 5.10 K
T 2 K: E 0.660 meV, q 0.1114 1/nm, wavelength 56.39 nm
  qa 0.236, f 0.9728, f^2 0.9463, f^4 8.954e-01
T 5 K: E 1.650 meV, q 0.2786 1/nm, wavelength 22.56 nm
  qa 0.590, f 0.8465, f^2 0.7165, f^4 5.133e-01
T 10 K: E 3.300 meV, q 0.5571 1/nm, wavelength 11.28 nm
  qa 1.179, f 0.5506, f^2 0.3031, f^4 9.189e-02
T 20 K: E 6.601 meV, q 1.1143 1/nm, wavelength 5.64 nm
  qa 2.359, f 0.1750, f^2 0.0306, f^4 9.369e-04
static [100] amplitude / point-donor manifold amplitude:
  T 2 K: manifold 0.9463, excited orbitals fwd +0.0472, back -0.0435
    total rate factor: fwd 0.9870, back 0.8150
  T 5 K: manifold 0.7165, excited orbitals fwd +0.2201, back -0.1365
    total rate factor: fwd 0.8773, back 0.3364
  T 10 K: manifold 0.3031, excited orbitals fwd +0.3644, back -0.0725
    total rate factor: fwd 0.4456, back 0.0532
  T 20 K: manifold 0.0306, excited orbitals fwd +0.1750, back +0.0060
    total rate factor: fwd 0.0423, back 0.0013
resonance rate factor at 2 K = 1.006
resonance rate factor at 5 K = 1.039
resonance rate factor at 10 K = 1.170
resonance rate factor at 20 K = 2.056
anisotropic masses: 0.19 and 0.92 m_e
ellipsoid: a_t 2.498 nm, a_l 1.432 nm, binding 28.14 meV
f at 10 K: q across axis 0.4538, along axis 0.7442
orbit for rough 45 meV binding = 1.680 nm
  its f at 10 K = 0.6730
smallest intervalley wavenumber = 3.471 1/nm
  largest intervalley envelope factor at 10 K, spherical orbit a = 0.0090
donor density = 1.0e+16 cm^-3, spacing 46.4 nm
ionized fraction at 20 K = 1.303e-03
ionized fraction at 300 K = 9.978e-01
all assertions hold
```
